Why MgO is doubly ionic although free O²⁻ is unbound

**Question.** A free O⁻ ion does not hold another electron, and removing a second electron from magnesium is costly. Why, then, is crystalline MgO described by Mg²⁺ and O²⁻ rather than by Mg⁺ and O⁻?

**Answer.** The two extra electrons of an oxide ion in the crystal are held by the oxygen atom together with the electrostatic potential of all the other ions. That potential is itself produced by the charge transfer. If every ion carries charge ±z, the potential at each site grows as z and acts on a charge z, so the electrostatic energy grows as z². Going from z = 1 to z = 2 quadruples it. The question is whether this gain pays for the second ionization, for forming O²⁻, and for the change in the short-range energy of the ions.

"Doubly ionic" here names a closed-shell reference state. It does not assert that a measured charge must equal two. Formulas are in atomic units (ħ = mₑ = e = 4πε₀ = 1); energies are quoted in eV and distances in Å, with 1/R corresponding to 14.40 eV Å divided by R.

**What "unbound" means**

Put an electron far from O⁻ in the normalized Gaussian

φ(r) = (2a/π)^(3/4) exp(−ar²).

Since |∇φ|² = 4a²r²φ² and ⟨r²⟩ = 3/(4a), its kinetic energy is

½ · 4a² · 3/(4a) = 3a/2.

At long range O⁻ repels it like a unit negative charge. The repulsion is

⟨1/r⟩ = (2a/π)^(3/2) · 4π ∫₀^∞ r exp(−2ar²) dr = (2a/π)^(3/2) · π/a = 2√(2a/π),

because the integral is 1/(4a). The total excess over O⁻,

ΔE ≈ 3a/2 + 2√(2a/π),

tends to zero as a → 0. The lowest energy available to free O²⁻ therefore cannot lie above that of O⁻ with an electron at infinity. A bound O²⁻ would have to lie below this threshold.

In Hartree–Fock theory with the s and p functions of the aug-cc-pVTZ basis, the compact 2p⁶ state lies 9.1 eV above O⁻, and its highest occupied level is at +5.3 eV; with aug-cc-pVQZ these become 9.0 eV and +5.0 eV. One added set of diffuse p functions of exponent 0.02 bohr⁻² lowers the state by 0.69 eV and increases its root-mean-square electron radius from 1.00 to 1.30 Å. With exponent 0.01 bohr⁻² the lowering is 1.0 eV and the radius 1.65 Å. The electrons spread as soon as the basis lets them. This finite-basis calculation does not prove that no bound state exists, but it shows no sign of one. It also shows why a "second electron affinity of free oxygen" is not a bound-state property: the number obtained for the compact state depends on how tightly the basis confines it.

**The potential in the crystal**

Let R be the nearest-neighbour distance in the rocksalt lattice. The potential at an anion site due to all other ions is

Φ(0) = Σᵢ qᵢ/Dᵢ = zM/R,

where qᵢ is the charge of ion i and Dᵢ its distance from the site. The Madelung constant M is 1.7476. The sum is taken over neutral blocks, with ions on the boundary counted fractionally.

The average of a point charge's potential over a sphere of radius r is qᵢ/max(r, Dᵢ). For r < R no neighbour is enclosed, so the averaged potential keeps its central value zM/R. Once the six nearest cations are enclosed, it becomes

Φ_av(r) = zM/R − 6z(1/R − 1/r),  R < r < √2 R.

An electron near an anion of the doubly charged lattice thus has its energy lowered by 2M/R.

A Watson sphere imitates this well. It is a shell of charge +2 and radius R_W, giving an electron the potential energy

v(r) = −2/max(r, R_W).

Choosing R_W = R/M gives the required central value −2M/R, and the shell neutralizes the charge of O²⁻. The match is not complete: between R/M and R the sphere is shallower than the averaged point-ion potential. It also has no repulsive walls from neighbouring electron shells. It serves to generate a reasonable, localized oxide ion.

**The energy balance**

The sphere's attraction must not be counted along with the Madelung energy. If E_W is the electronic energy in the sphere, the ion's own energy is

E_self = E_W − ⟨v⟩.

To obtain ⟨v⟩ in a correlated calculation, replace v by λv. At λ = 1 the Hellmann–Feynman theorem gives dE_W/dλ = ⟨v⟩ for an exact or variationally optimized state. The same derivative defines the expectation value used here for coupled-cluster theory, so

E_self = E_W − (dE_W/dλ) at λ = 1.

Now start from neutral gas-phase atoms. Let I₁ and I₂ be the ionization energies of Mg. Let A₁ = E(O⁻) − E(O), which is negative when the electron is bound, and let

A₂(R) = E_self(O²⁻; R) − E(O⁻).

Each ion has the site energy −Mz²/R. A formula unit contains two ions, but adding their site energies counts every interaction twice. The electrostatic energy per formula unit is therefore ½(−2Mz²/R) = −Mz²/R. Spherical ions that do not overlap interact as point charges. The correction for overlap, including Pauli repulsion, is called W_z. The two lattice energies are

E₁(R) = I₁ + A₁ − M/R + W₁(R),

E₂(R) = I₁ + I₂ + A₁ + A₂(R) − 4M/R + W₂(R).

Subtraction cancels I₁ and A₁:

E₂ − E₁ = I₂ + A₂ + W₂ − W₁ − 3M/R.

At a common spacing, double charging is favoured when

3M/R > I₂ + A₂(R) + W₂(R) − W₁(R).

No bound free O²⁻ is required. What matters is that A₂ is finite in the crystal and that the other terms can pay for it.

The criterion also shows when the description fails. As R → ∞, the Madelung and overlap terms vanish and I₂ + A₂ remains positive, so double charging loses. Neutral atoms then lie lower still, because I₁ + A₁ is also positive for Mg and O.

**The short-range energy**

For ions A and B at distance d, the overlap energy is

w_AB(d) = E_AB − E_A − E_B − q_A q_B/d.

Here E_AB is the Hartree–Fock energy of one antisymmetrized product of the unchanged orbitals of both ions. Each O²⁻ has six Mg²⁺ neighbours at R and twelve O²⁻ neighbours at √2 R. The latter pairs are shared between two anions. Each Mg²⁺ likewise has twelve Mg²⁺ neighbours at √2 R, but their overlap energy is checked to be below 0.03 eV per pair at the model spacing and is dropped. More distant shells are dropped without a separate check. With this truncation,

W₂ = 6w_MgO(R) + 6w_OO(√2 R).

This model leaves out ion polarization, covalent mixing, dispersion, many-body overlap and zero-point motion.

**The numbers for MgO**

Minimizing the Hartree–Fock form of E₂ gives R = 2.20 Å, somewhat longer than the measured spacing of roughly 2.1 Å. The sphere radius is then 1.26 Å and its depth is 2M/R = 22.9 eV.

In this sphere the highest occupied level of O²⁻ lies at −12.0 eV instead of +5.3 eV. The added diffuse p functions now lower the energy by only 0.004 eV, so the ion is well localized. Confinement has a price: in the same basis, the Hartree–Fock A₂ is 11.7 eV, compared with 9.1 eV for the compact free state. The sphere raises the ion's own energy, while the Madelung attraction more than compensates.

For the Born–Haber terms, the energies of Mg, O, O⁻ and confined O²⁻ come from coupled-cluster theory with single and double excitations (CCSD). Finite bases are used, the cores are uncorrelated, and triple excitations are omitted. Mg⁺ and Mg²⁺ then have no valence correlation, and within this scheme their energies are the Hartree–Fock ones. Correlating the Mg 2s2p shell at second order would raise I₂ by about 0.2 eV and I₁ by about 0.1 eV; the shift in I₂ comes directly off the margin found below. The spacing and overlap energies remain those of the Hartree–Fock model. The second decimal below is kept to make the arithmetic visible; it does not indicate the model's accuracy.

I₁ = 7.50 eV, I₂ = 14.71 eV

A₁ = −1.19 eV, A₂ = 9.92 eV

W₂ = 6(0.987) + 6(0.069) = 6.34 eV

M/R = 11.46 eV

The doubly charged lattice has

E₂ = 7.50 + 14.71 − 1.19 + 9.92 − 45.82 + 6.34 = −8.54 eV

per formula unit. First give the singly charged lattice no overlap energy, W₁ = 0. From unrounded terms,

E₁ = I₁ + A₁ − M/R = −5.14 eV.

In the criterion, the gain 3M/R = 34.37 eV exceeds the cost I₂ + A₂ + W₂ = 30.97 eV. Double charging wins by 3.4 eV.

Setting W₁ = 0 turns out to favour the singly charged lattice. Mg⁺ retains a 3s electron, which overlaps its neighbours. A frozen-ion sum over Mg⁺–O⁻ and Mg⁺–Mg⁺ pairs in the nearest shells, averaged over O⁻ hole direction and relative spin, gives W₁ = 6.3 eV at 2.20 Å. This raises E₁ to +1.1 eV and widens the difference to 9.7 eV. The sum omits O⁻–O⁻ overlap, and pair additivity is a rough approximation for the extended 3s electron.

The singly charged lattice may prefer another spacing. Without W₁, it would match E₂ at

R_tie = M/(I₁ + A₁ − E₂) = 1.69 Å.

At larger spacings, its point-ion energy is above E₂, so it could win there only with a negative W₁. The computed W₁ is positive at all three sampled spacings: 23.2 eV at 1.76 Å, 6.3 eV at 2.20 Å and 1.5 eV at 2.75 Å. Shrinking towards the tie therefore meets a steep overlap cost. At the largest sampled spacing E₁ is −1.4 eV, still far above E₂. These three points do not locate the singly charged lattice's own minimum.

**How far the conclusion reaches**

With Hartree–Fock energies throughout and W₁ = 0, the two lattices cross at 2.89 Å. Beyond this spacing the singly charged one is lower in that comparison. A positive W₁ would move the crossing outward. The comparison also tightens on the short side, where W₂ climbs steeply: the doubly charged lattice leads by about 1.6 eV at 2.20 Å but by only about 0.9 eV at 2.10 Å, and at 2.00 Å it trails by about 0.6 eV. With W₁ = 0 there is thus a second crossing between 2.0 and 2.1 Å, and at shorter spacings the Hartree–Fock verdict rests on W₁.

The full lattice matters as well. For a single pair of the same frozen ions at 2.20 Å, M is replaced by 1. The gain falls to 3/R = 19.7 eV, against a cost of 14.71 + 9.92 + 0.99 = 25.6 eV. Double charging now loses by 5.9 eV, with the overlap energy of the singly charged pair neglected. The size of this figure depends on the ions used. Generating O²⁻ in the shallower well of depth 2/R (R_W = R) reduces it to about 4.7 eV, with the change in A₂ taken from Hartree–Fock. The neglected overlap energy, about 0.8 eV, reduces it further. The sign does not change. This is a test of the electrostatic balance, not a calculation of the MgO molecule, whose ions would relax and mix.

The verdict does not hinge on the chosen sphere radius within the range examined. At fixed R, the Hartree–Fock E₂ is −5.9 eV for R_W = R/M. It becomes −5.4 eV when the radius is multiplied by 0.8 and −5.7 eV when it is multiplied by 1.25. All three values lie below the corresponding singly charged result without W₁, −4.3 eV. A much tighter sphere, 0.6 R/M, over-compresses the ion and gives −1.8 eV, above that result. If the ion is generated in the spherically averaged point-ion potential instead of the sphere, E₂ is again −5.9 eV, but its parts shift: the Hartree–Fock A₂ becomes 10.7 eV, W₂ becomes 7.4 eV and the highest occupied level −14.2 eV. The sum A₂ + W₂ is much less sensitive to the well than either term. The numerical check accompanying this text also compares the sphere potential with an explicit shell of charges and the two expressions for E_self in Hartree–Fock theory.

Table of computed values

```
Madelung constant, series: 1.747565
Madelung constant, direct sum: 1.747565
Averaged site potential at r=0.6R (units z/R): 1.7476
Averaged site potential at r=1.2R (units z/R): 0.7476
Free O2- 2p6 above O- (HF): 9.096 eV
Same with added diffuse p: 8.402 eV
O- plus far electron, exponent 1e-05 bohr^-2: 0.1377 eV
O- plus far electron, exponent 1e-06 bohr^-2: 0.0435 eV
Free O2- highest occupied level: 5.265 eV
Same with added diffuse p: 3.463 eV
Free O2- rms electron radius: 0.997 angstrom
Same with added diffuse p: 1.301 angstrom
Model MgO nearest-neighbour distance: 2.197 angstrom
Watson sphere radius: 1.257 angstrom
Watson potential depth: 22.912 eV
O2- in sphere, highest occupied level: -11.955 eV
O2- in sphere, rms electron radius: 0.801 angstrom
Energy gain from diffuse p, free: 0.6940 eV
Energy gain from diffuse p, in sphere: 0.0038 eV
I1 of Mg (CCSD): 7.501 eV
I2 of Mg (frozen core): 14.712 eV
A1, O to O- (CCSD): -1.185 eV
A2, O- to O2- in crystal (CCSD): 9.916 eV
A2 in crystal (HF): 11.673 eV
Short-range energy per Mg2+ O2- pair: 0.987 eV
Short-range energy per O2- O2- pair: 0.069 eV
Short-range energy W2 per formula unit: 6.336 eV
Madelung energy, singly charged: -11.456 eV
Madelung energy, doubly charged: -45.824 eV
Madelung gain 3M/R: 34.368 eV
Cost I2+A2+W2: 30.965 eV
Doubly charged lattice, CCSD ions: -8.543 eV per formula unit
Singly charged lattice, no W1: -5.139 eV per formula unit
W1 at R=1.757 angstrom: 23.240 eV
  singly charged lattice with W1: 15.236 eV
W1 at R=2.197 angstrom: 6.256 eV
  singly charged lattice with W1: 1.116 eV
W1 at R=2.746 angstrom: 1.469 eV
  singly charged lattice with W1: -1.379 eV
Tie distance for singly charged, no W1: 1.694 angstrom
Doubly charged lattice, HF: -5.945 eV per formula unit
Singly charged lattice, HF, no W1: -4.299 eV per formula unit
Crossing distance, HF, no W1: 2.886 angstrom
A2 at crossing distance, HF: 10.038 eV
Doubly charged, HF, sphere radius x 0.8: -5.392 eV
Doubly charged, HF, sphere radius x 1.25: -5.700 eV
One pair at R: doubly minus singly charged: 5.949 eV
```
